Accelerated Defect Generation and the Earliest Weibull Slope of a Breakdown Column

Q: Once an oxide column contains a defect, the next one should form faster, because field and current concentrate there. Faster defects mean earlier failures. I would expect both the lifetime and the Weibull slope to change. What model can decide this?

A: Divide an oxide of area A into N = A/a² vertical columns, each with n cells of edge a. Every cell is sound at t = 0. A column conducts when all its n cells are defective, and the device fails when its first column is full. Columns act independently.

Without acceleration, each sound cell has the hazard

h(t) = d/dt (t/τ)^α, α > 0.

Hazard means probability per unit time of becoming defective, given that the cell is still sound. If the column already holds k defects, the hazard of each remaining cell is c_k h(t). The factors are constants with c_0 = 1 and 1 ≤ c_k < ∞. Stress voltage and temperature are held fixed, so τ, α and the c_k do not change during the test.

Q: The hazard depends on time and on the number of defects. How do you separate the two?

A: Let p_k be the probability that a column has k defects. There are n−k sound cells, so the total rate from k to k+1 is (n−k)c_k h(t). Define

r_k = (n−k)c_k, k = 0, …, n−1.

Gain from state k−1 and loss from state k give

dp_k/dt = h(t)[r_{k−1}p_{k−1} − r_k p_k].

Every term contains the same h(t). Introduce the clock

s = ∫₀ᵗ h(t′)dt′ = (t/τ)^α, ds/dt = h(t).

Dividing by ds/dt leaves constant rates:

dp_k/ds = r_{k−1}p_{k−1} − r_k p_k.

For k = 0 the gain is absent; for the full column, k = n, the loss is absent. This step needs all defects to follow the same time law apart from constant factors.

The reduction was tested against a master equation in real time that follows all eight patterns of a three-cell column. With factors 1, 10, 30 and s = 0.05, the two full-column probabilities agreed within a relative 10⁻⁵.

Q: You still have a chain with different rates. Its solution contains several exponentials. Where does a simple power of time come from?

A: Follow one history. Let its defects appear at clock values s_1 < s_2 < … < s_n, with s_0 = 0. The column waits in state k from s_k to s_{k+1}. The probability density of that history is

∏_{k=0}^{n−1} r_k exp[−r_k(s_{k+1} − s_k)].

The exponential is the probability of no event during the wait, and r_k is the rate of the event that ends it. The probability F(s) that the column is full is the integral over 0 < s_1 < … < s_n < s.

This region has volume sⁿ/n!, because the cube of side s splits into n! equal parts, one for each ordering of the times. The product of rates is

∏ r_k = [n(n−1)…1] ∏ c_k = n! C, C = ∏ c_k.

The two factorials cancel. With the relative spacings u_k = (s_{k+1} − s_k)/s,

F(s) = C sⁿ ⟨exp(−s Σ r_k u_k)⟩.

The brackets denote a uniform average over the ordered times. For finite rates the exponential tends to one as s → 0, so F → C sⁿ. The power counts the required defects; acceleration enters the prefactor.

Q: That is a limit. I want to know how small s must be.

A: The n times cut the interval [0,s] into n+1 spacings. The change from ordered times to spacings has unit Jacobian, so the spacings are uniformly distributed over all positive values with sum s. They are therefore interchangeable, and each relative spacing has mean 1/(n+1). Let

X = s Σ r_k u_k, R = Σ r_k, m = ⟨X⟩ = Rs/(n+1).

The exponential lies above its tangent at m:

e^{−X} ≥ e^{−m}[1 − (X − m)].

On averaging, the term X − m vanishes, so ⟨e^{−X}⟩ ≥ e^{−m}. Since X ≥ 0, the average is also at most one. Hence

C sⁿ exp[−Rs/(n+1)] ≤ F(s) ≤ C sⁿ.

The condition is Rs/(n+1) ≪ 1. Small s alone is not enough if one rate is enormous.

There is a simple check. Without acceleration the cells are independent and F = (1−e^{−s})ⁿ = sⁿ(1 − ns/2 + …). The general formula has R = n(n+1)/2, so R/(n+1) = n/2, as required.

Q: Bounds on a function do not bound its derivative. A slope is a derivative.

A: It needs its own bound. From the average above, F/sⁿ = C⟨exp(−s Σ r_k u_k)⟩. This decreases as s increases, so

d ln F/d ln s ≤ n.

For a lower bound, let f = dF/ds. This density requires the last defect to appear at s itself. The other n−1 times fill a volume s^{n−1}/(n−1)!, and there are n spacings, all with a waiting rate. Each now has relative mean 1/n. The same tangent argument gives

f = n! C [s^{n−1}/(n−1)!] ⟨exp(−s Σ r_k v_k)⟩
≥ nC s^{n−1} exp(−Rs/n),

where v_k are these n relative spacings. Divide sf by F and use F ≤ C sⁿ:

n exp(−Rs/n) ≤ sf/F = d ln F/d ln s ≤ n.

Both sides tend to n. The first correction follows from expanding the average in F, ln F = ln C + n ln s − Rs/(n+1) + O(s²):

d ln F/d ln s = n − Rs/(n+1) + O(s²).

Q: But we test devices, not columns. Could taking the first failure among many columns change the exponent?

A: Let P be the fraction of failed devices. A device survives if all N columns survive, so 1−P = (1−F)^N. The quantity whose logarithm is plotted on a Weibull chart is

H = −ln(1−P) = −N ln(1−F).

The local Weibull slope is β = d ln H/d ln t. Since ln s = α ln(t/τ), d ln s/d ln t = α. Differentiating H gives

dH/ds = Nf/(1−F),
β = α (sf/F) g,
g = F/[−(1−F)ln(1−F)].

To bound g, write −ln(1−F) = ∫₀^F dy/(1−y). The integrand lies between 1 and 1/(1−F), so the integral lies between F and F/(1−F). It follows that 1 ≤ g ≤ 1/(1−F), and

nα exp(−Rs/n) ≤ β ≤ nα/(1−F).

As t → 0, both s and F vanish. Therefore

β → nα

for every fixed set of finite c_k. The number of columns N shifts H but does not appear in this limit.

Q: Then what has acceleration done? You seem to have removed it from the answer.

A: It has moved the distribution in time. At early times H ≈ NC sⁿ, or

ln H ≈ ln N + ln C + nα ln(t/τ).

Acceleration raises the line by ln C without turning it. The characteristic life t63 is defined by H = 1, where P = 1−1/e, about 63%. At that point F = 1−e^{−1/N}. Define

s_0 = [(1−e^{−1/N})/C]^{1/n}.

The upper bound on F requires s63 ≥ s_0. The lower bound gives

C s63ⁿ exp[−R s63/(n+1)] ≤ 1−e^{−1/N}.

Dividing by C, taking the n-th root and moving the exponential to the right gives

s_0 ≤ s63 ≤ s_0 exp{R s63/[n(n+1)]}.

For large N, 1−e^{−1/N} ≈ 1/N. If the exponent on the right is also small, then s63 ≈ (NC)^{−1/n}. Since t = τs^{1/α},

t63 ≈ τ(NC)^{−1/(nα)},
t63(accelerated)/t63(unaccelerated) ≈ C^{−1/(nα)}.

The direction of the change does not need this approximation. The clock value at which a column fills is Σ E_k/r_k, where the E_k are independent exponential variables of unit mean. Raising c_k shortens one term for every set of E_k. This increases F at every s > 0 and makes H reach one earlier.

Q: Put numbers to it. A shift could be too small to matter.

A: Take a 2.7 nm SiO2 gate oxide under constant-voltage stress, with rough parameters: a = 0.9 nm, n = 3, α = 0.4 and area 100 µm². The area is 10⁸ nm², so

N = 10⁸/0.81 = 1.235 × 10⁸, nα = 1.20.

Let a fraction 2 × 10⁻⁵ of cells be defective after 1 s without acceleration. At such a small fraction it equals s closely, so τ = (2 × 10⁻⁵)^{−1/0.4} s = 5.59 × 10¹¹ s. This τ is a scale for one cell, far longer than the life of a device with 10⁸ columns.

Without acceleration s63 = 2.010 × 10⁻³, and

t63 = 5.59 × 10¹¹ × (2.010 × 10⁻³)^{2.5} s ≈ 1.01 × 10⁵ s,

or 28 h. Now let the hazard be 10 times larger after the first defect and 30 times larger after the second. Both factors are relative to an unaccelerated cell, so C = 1 × 10 × 30 = 300. Then s63 = 3.004 × 10⁻⁴ and t63 = 874 s, or 0.24 h. The life ratio is 0.0086, in agreement with 300^{−1/1.2}.

The slope at t63 is 1.199 without acceleration and 1.198 with it. For the second value R = 3 + 20 + 30 = 53 and R s63/(n+1) = 0.0040. The predicted slope is 1.20 − 0.4 × 0.0040 = 1.198. The time for a failure fraction of 10⁻⁴ falls from 47 s to 0.40 s, nearly the same ratio as t63. The whole line has moved.

Q: Suppose the last step is a million times faster. Surely the column then behaves as if it had only two cells.

A: Its slope comes close to that of two cells over most of the distribution. Its life is still shorter than that of a true two-cell column, because any two of the three cells can fail first: F ≈ 3s² instead of s². Take factors 1, 1, 10⁶. The rates are 3, 2 and ρ = 10⁶. While s is small, decay of the first two states can be ignored. The second defect then appears at x with density 3 × 2 × x = 6x, and the third has appeared by s with probability 1−e^{−ρ(s−x)}. Thus

F ≈ ∫₀ˢ 6x[1−e^{−ρ(s−x)}]dx
= 6[s²/2 − s/ρ + (1−e^{−ρs})/ρ²].

Set y = ρs. Differentiating F and multiplying by s/F gives

d ln F/d ln s ≈ y(y−1+e^{−y})/(y²/2−y+1−e^{−y}).

For y ≪ 1, expansion of the exponential gives y(y²/2)/(y³/6) = 3. For y ≫ 1 the ratio tends to 2. Both slopes exist, in different time ranges.

At t63 the clock is 5.295 × 10⁻⁵, so y = 52.95. The ratio is 2.038 and the Weibull slope is 0.4 × 2.038 = 0.815. This is close to 2α = 0.80, not to 3α = 1.20.

Q: Then your theorem is true but perhaps invisible. Where does the three-defect slope return?

A: Compare the two asymptotes. For general n and a very fast last step of rate ρ, let B be the product of the other rates. The late form is B s^{n−1}/(n−1)!, and the early form is Bρsⁿ/n!. They meet when

1/(n−1)! = ρs/n!, hence s = n/ρ.

Here s = 3 × 10⁻⁶, which is 8.7 ms. At y = 3 the formula above gives F = 6 × 10⁻¹² × (4.5 − 3 + 0.950) = 1.47 × 10⁻¹¹. Multiplication by N gives a failure fraction of 1.8 × 10⁻³.

The return is gradual. The slope is 0.92 at P = 10⁻², 1.11 at 10⁻⁴ and 1.18 at 10⁻⁶. A test of a few hundred devices would barely reach the crossover. The last of these points lies at 1.1 × 10⁻⁵ s, where the model is a mathematical continuation and not something a normal stress test resolves.

The life law also fails here. With C = 10⁶ it predicts a ratio of 10^{−5}, or about 1 s, while the computed t63 is 11.4 s. Once the last step is effectively instantaneous, accelerating that step further hardly shortens the life; the first two defects set it. The condition Rs/(n+1) ≪ 1 warns of this: the clock at t63 is small, but R s63/(n+1) = 13.

Q: What happens if I use the measured slope to extrapolate that distribution?

A: Start at t63 = 11.4 s and keep the slope 0.815 down to P = 10⁻⁶. Since H is then nearly 10⁻⁶, the predicted time is

11.4 s × (10⁻⁶)^{1/0.815} ≈ 5 × 10⁻⁷ s.

The model itself gives 1.05 × 10⁻⁵ s. The extrapolated time is about 20 times too short. It errs on the safe side in this case, because the true slope becomes steeper toward early times. This relies on the defect-free start. With the initial defect density of 10¹⁶ cm⁻³ assumed below, the slope becomes flatter toward early times and the same extrapolation gives a time that is far too long.

For this geometry, with acceleration of the last step alone, a factor of 1.3 × 10⁴ lowers the slope at t63 by 0.1. That number depends on N, since a larger device fails at a smaller clock value and tolerates a larger factor before its slope changes.

Q: You call each c_k constant. Real acceleration might be strongest at the start. Is finite at each time sufficient?

A: No. Let the last-step factor vary as s^{−q} with q < 1. Its integrated rate is proportional to s^{1−q}/(1−q), which vanishes at early times, so the survival exponentials still tend to one. The probability of having n−1 defects varies as x^{n−1}. Hence

F ∝ ∫₀ˢ x^{n−1}x^{−q}dx ∝ s^{n−q},

and the Weibull slope is (n−q)α. For 0 < q < 1 the factor is finite at every positive time but unbounded as s → 0. For two cells and q = 0.5, the computed column slope between s = 10⁻⁸ and 2 × 10⁻⁸ is 1.500.

The same expression covers negative q. If the last defect has a constant rate in real time in place of the common law, its factor relative to h varies as t^{1−α}, so q = −(1−α)/α and the slope is (n−1)α + 1. A finite factor at each positive time is therefore not enough for the slope nα. A common time law with constant factors is sufficient, and so are factors that tend to finite nonzero constants as s → 0.

Q: A real oxide contains defects before stress. Does that merely shift the line too?

A: It can change its earliest slope. If a column starts with one defect, n−1 steps remain and F ∝ s^{n−1}. For random initial defects of density 10¹⁶ cm⁻³, an assumed value, the occupied cell fraction is

p_0 = 10¹⁶ × (0.9 × 10⁻⁷)³ = 7.3 × 10⁻⁶.

In the case with factors 10 and 30, columns starting with one defect have weight about 3p_0. They contribute 3p_0 × (20 × 30/2)s² beside 300s³, a ratio of 3p_0/s. At the original t63 this is 7%, and t63 falls from 874 s to 823 s. At P = 10⁻⁴ the clock is smaller, the ratio is larger, and the slope is 0.89 instead of 1.20.

At still earlier times there is a floor: a fraction 4.8 × 10⁻⁸ of devices already has a full column. H then tends to a constant and its slope to zero. A defect-free start is essential to the theorem.

Q: How far should I trust this example for an actual 2.7 nm oxide?

A: The thickness is that of a real gate-oxide generation, and a Weibull slope of order one is reasonable for such thin films. The cell edge and α are rough effective parameters. The acceleration factors are chosen to show the mechanism, not inferred from SiO2. The lives belong to a strongly stressed test and should not be read as lives in service.

The assumption of straight, separate columns can have a large effect on t63. If a path may step to any of nine cells in the next layer, each starting cell has 9² = 81 paths. With the same acceleration along every path, the leading estimate multiplies t63 by 81^{−1/1.2} = 0.026, from 874 s to about 22 s. If the acceleration acts only between cells of the same vertical column, the diagonal paths merely raise the coefficient of s³ from 300 to 596, and t63 is about 490 s. Each path still needs three defects, so the earliest slope stays 1.20.

Thickness variation does affect that slope. A column one cell short has F ≈ 10s², against 300s³ for a full one. A share 30 × s63 = 0.9% of short columns, added to the N full ones, doubles H at the original t63. At earlier times the short columns dominate and the slope tends to 0.80. This share assumes the same τ in short and full columns. At the same voltage a thinner spot carries a higher field and a much larger tunnelling current, so its τ should be shorter and 0.9% is an upper estimate: a τ smaller by 10³ would lower the share by (10³)^{2α} ≈ 250.

Q: And if the instrument detects failure only after the conducting path has grown?

A: Then the measured event has another step. Suppose each full column needs an exponentially distributed growth time of mean T_g = 10 s. For t ≪ T_g, the chance that growth has finished is

F_detected ≈ (1/T_g)∫₀ᵗ F(t′)dt′ ∝ t^{nα+1}.

The earliest slope becomes 2.20. In the case with factors 10 and 30, t63 changes little, from 874 s to 884 s, but the slope at P = 10⁻² becomes 1.64. The slope nα belongs to detection of the first completed column. A later current criterion measures column formation and growth together.

Q: So what may I infer from an unchanged slope when the life becomes shorter?

A: Within this model, it is compatible with bounded acceleration after the first defect: the number of required defects is unchanged, while their later rates are higher. It does not identify that cause. A larger area also shifts the line without changing its early slope, because N and C enter through the product NC. Even at a known, fixed area, the early line gives only the combination Cτ^{−nα}. A smaller τ shifts it in the same way as a larger C, so this line alone gives C only if τ is known separately.

A reduced slope is ambiguous as well. It may come from very fast later steps, short columns or defects present before stress. The first, acting alone with constant factors, leaves a return to nα at lower failure fractions; the other two do not, and neither does a factor that diverges as s^{−q}. A missing return does not exclude fast later steps: with factors 1, 1, 10⁶ and initial defects of 10¹⁶ cm⁻³, p_0 exceeds the crossover clock, and the slope falls from 0.70 at t63 to about 0.4 at P = 10⁻⁴ instead of rising. The numerical output lists the slopes at successive failure fractions for the three sets of acceleration factors.

Computed values

```
cell edge 0.9 nm, cells per column 3, oxide 2.7 nm
area 100 um2, columns N = 1.2346e+08
alpha = 0.4, n*alpha = 1.20
defective cell fraction after 1 s = 2.0e-05
tau = 5.590e+11 s
case none: factors c = 1, 1, 1; R = 6
  clock at t63 = 2.0103e-03; R s63/(n+1) = 0.0030
  t63 = 1.0129e+05 s = 28.1374 h
  slope at t63 = 1.1988
  P = 1e-02: t = 2.187e+03 s, slope = 1.1997
  P = 1e-04: t = 4.691e+01 s, slope = 1.1999
  P = 1e-06: t = 1.010e+00 s, slope = 1.2000
  earliest slope (differences) = 1.20000
case moderate: factors c = 1, 10, 30; R = 53
  clock at t63 = 3.0040e-04; R s63/(n+1) = 0.0040
  t63 = 8.7432e+02 s = 0.2429 h
  slope at t63 = 1.1984
  P = 1e-02: t = 1.887e+01 s, slope = 1.1997
  P = 1e-04: t = 4.046e-01 s, slope = 1.1999
  P = 1e-06: t = 8.715e-03 s, slope = 1.2000
  earliest slope (differences) = 1.20000
case extreme: factors c = 1, 1, 1e+06; R = 1e+06
  clock at t63 = 5.2954e-05; R s63/(n+1) = 13.2386
  t63 = 1.1407e+01 s = 0.0032 h
  slope at t63 = 0.8151
  P = 1e-02: t = 5.164e-02 s, slope = 0.9218
  P = 1e-04: t = 5.700e-04 s, slope = 1.1132
  P = 1e-06: t = 1.054e-05 s, slope = 1.1802
  earliest slope (differences) = 1.19986
t63 ratio moderate/none = 0.00863; power law = 0.00862
extreme case: crossover clock = 3.0e-06, time = 8.714e-03 s
extreme case: failure fraction at crossover = 1.813e-03
last-step factor lowering slope at t63 by 0.1 = 1.261e+04
two cells, factor s^-0.5: column slope in s = 1.5000
three cells, one defect at start: slope in s = 2.0000
neglected effects, moderate case:
  diagonal paths per column = 81, t63 factor = 0.0257
  share of thin columns doubling hazard at t63 = 8.987e-03
  initial defects 1e+16 cm^-3: cell fraction = 7.29e-06
    t63 = 823.3 s, slope at P = 1e-4: 0.889
    devices failed at time zero = 4.78e-08
  growth time 10 s: t63 = 884.3 s, slope there = 1.212
    P = 1e-2: t = 27.79 s, slope = 1.644
    earliest slope with growth = 2.200
```
